# Short ducts in free-molecular flow: limits and scaling of the edge correction

A straight duct of length $L$, with a convex cross-section of area $A$ and perimeter $P$, transmits the fraction

$$W=1-\varepsilon+o(\varepsilon),\qquad \varepsilon=\frac{1}{4}\,\frac{PL}{A}\tag{1}$$

of the molecules that enter it, as $L\to0$ at fixed cross-section. For a circular hole of radius $a$ this is $W\simeq1-L/(2a)$.

## Premises and dimensionless groups

1. Upstream is a Maxwellian gas at rest, with molecular mass $m$, pressure $p$ and temperature $T$. Downstream is vacuum, and the flow is steady.
2. Molecules fly in straight lines and do not collide with each other.
3. The wall re-emits each molecule at its point of impact according to the cosine law. The sticking probability $s$ is zero until the section on sticking.

Molecules then enter uniformly over the opening with a cosine distribution. The number flow and the conductance are

$$\dot N=\frac{WpA}{\sqrt{2\pi mk_BT}},\qquad C=\frac{\dot Nk_BT}{p}=\frac{WA\bar v}{4},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}}.\tag{2}$$

A molecule's path does not depend on its speed or on other molecules, so $m$, $T$ and $p$ drop out of $W$. Being dimensionless, $W$ is a function of the shape of the section and of one length ratio. With the hydraulic diameter $D_h=4(A/P)$, that ratio is $L/D_h=\varepsilon$. It follows that $C\propto\sqrt{T/m}$, with no crossover in either variable, and that doubling all lengths multiplies $C$ by four.

Collisions would bring in another length. For hard spheres of diameter $d$, the mean free path and the Knudsen number are

$$\lambda=\frac{k_BT}{\sqrt2\,\pi d^2p},\qquad \mathrm{Kn}=\frac{\lambda}{\max(D_h,L)}=\frac{p_*}{p}.$$

This defines the crossover pressure $p_*$. Premise 2 is the limit $p\ll p_*$, which we assume throughout.

## The first-order term

Let $F_1$ and $F_2$ be the fractions of the emission from a wall element $dS$ that fly straight to the entrance and to the exit. By reciprocity of view factors, the fraction of entering molecules that first strike $dS$ is $F_1\,dS/A$. Let $q$ be the probability that a molecule leaving $dS$ eventually returns upstream. Then

$$W=1-(F_1,q),\qquad (f_1,f_2)\equiv\frac1A\int_{\rm wall}f_1f_2\,dS.\tag{3}$$

Direct flights to the two openings give the bounds $F_1\le q\le1-F_2$.

As $L\to0$, each opening, seen from a wall point that is not on a corner, fills a half-plane and receives half of the emission. Thus $F_1$ and $F_2$ tend to $1/2$, and the bounds force $q\to1/2$. The corners of a convex curve have zero total length and the integrand is bounded, so dominated convergence applies. With wall area $PL$,

$$1-W\simeq\frac{PL}{A}\cdot\frac12\cdot\frac12=\varepsilon,$$

which proves (1). A fraction $2\varepsilon$ strikes the wall, and half of it goes back. The effective area is $WA\simeq A-PL/4$: to first order, the duct acts as a thin aperture whose rim has moved inward by $L/4$.

## Separating direct flights from wall flights

A molecule entering at polar angle $\theta$ moves sideways by $L\tan\theta$ while crossing the duct. By the cosine law, this displacement exceeds $t$ with probability $L^2/(L^2+t^2)$. The projected path lies on a chord of the section, of length $\ell$, and the entry point is uniform along that chord.

Let $\langle\cdot\rangle$ average over chords uniform in direction and offset, so that Cauchy's formula gives $\langle\ell\rangle=\pi A/P$. The fraction $\tau$ that passes without touching the wall obeys

$$1-\tau=\frac1{\langle\ell\rangle}\left\langle\int_0^\ell\frac{L^2\,dt}{L^2+t^2}\right\rangle=\frac{4\varepsilon}{\pi}\left\langle\arctan\frac{\ell}{L}\right\rangle.\tag{4}$$

For the other molecules, following one more flight gives $q=F_1+\mathcal Kq$. The operator $\mathcal K$ integrates over the wall points reached in that flight, weighted by their view factors. It is symmetric by reciprocity, and conservation of molecules gives $\mathcal K1=1-F_1-F_2$.

Put $q=\tfrac12+h$ and $g=(F_1-F_2)/2$. Then $h=g+\mathcal Kh$, and both $g$ and $h$ are odd under reflection in the midplane of the duct. Since $(F_1,1)=1-\tau$, equation (3) becomes

$$W=\frac{1+\tau}{2}-(g,h).\tag{5}$$

## Circular duct: the short limit

Measure lengths in units of the diameter $D=2a$. The duct length is $x=L/D=\varepsilon$, the depth is $z$, and $dS/A=4\,dz$. The chords are $\sqrt{1-\xi^2}$, with $\xi$ uniform between 0 and 1. For a length $u$, equation (4) gives

$$\tau(u)=\left(\sqrt{1+u^2}-u\right)^2.$$

The fraction of entering molecules that first strike a ring $du$ is $-\tau'\,du$. Reciprocity then gives $F_1=G(z)$ and $F_2=G(x-z)$, with $G=-\tau'/4$. Because $G(u)$ is also the fraction of a ring's emission that crosses a section at distance $u$, the kernel of $\mathcal K$ is $K(|z-z'|)$, with $K=-G'$:

$$G(u)=\frac{u^2+\frac12}{\sqrt{1+u^2}}-u,\qquad K(u)=1-\frac{u(2u^2+3)}{2(1+u^2)^{3/2}}.$$

For small $x$ we have $(1+\tau)/2=1-x+x^2-x^3/2+O(x^5)$ and $g=x/2-z+O(x^2)$. Each application of $\mathcal K$ costs a factor of order $x$, so $h=g+O(x^2)$ and

$$(g,h)=4\int_0^x\left(\frac x2-z\right)^2dz+O(x^4)=\frac{x^3}{3}+O(x^4).$$

Equation (5) yields

$$W=1-x+x^2-\frac56x^3+O(x^4).\tag{6}$$

To leading order, the thin-aperture value $W=1$ therefore errs by $x$, and the first-order formula by $x^2$. For a small absolute tolerance $\eta$, they serve up to $x\approx\eta$ and $x\approx\sqrt\eta$ respectively.

## Circular duct: the long limit

Define the non-negative quadratic form

$$Q[f]=(f,(1-\mathcal K)f)=4\int_0^x(F_1+F_2)f^2\,dz+2\int_0^x\!\!\int_0^xK(|z-z'|)\,[f(z)-f(z')]^2\,dz\,dz'.$$

Since $(1-\mathcal K)q=F_1$, any trial function $f$ satisfies

$$1-2(F_1,f)+Q[f]=W+Q[q-f]\ge W.\tag{7}$$

Take $f=1-z/x$ and integrate by parts, using $G=-\tau'/4$ and $K=\tau''/4$. The left side becomes the upper bound

$$U(x)=\frac{2}{x^2}\int_0^x(x-u)\,\tau(u)\,du.$$

Now $\int_0^\infty\tau\,du=2/3$, and $\tau\simeq1/(4u^2)$ at large $u$. Hence $U=4/(3x)-\ln x/(2x^2)+O(x^{-2})$.

To bound the excess $U-W$, put $\delta=q-f$. It solves

$$(1-\mathcal K)\delta=r,\qquad r(z)=\frac{\tau(x-z)-\tau(z)}{4x},$$

so $U-W=Q[\delta]=(r,\delta)$. Cut the tube into cells about one diameter long. Up to constant factors, $Q[\delta]$ bounds the mean of $\delta^2$ in the end cells and the summed squared differences of $\delta$ between neighbouring cells. By the Cauchy–Schwarz inequality, the root mean square of $\delta$ in the $k$th cell from the nearer end is at most a constant times $\sqrt{kQ[\delta]}$.

In that cell $|r|$ is at most a constant times $1/(xk^2)$. The sum of $k^{-3/2}$ converges, so $Q[\delta]\le\text{const}\cdot\sqrt{Q[\delta]}/x$, which means $Q[\delta]=O(x^{-2})$. Therefore

$$W=\frac{4}{3x}-\frac{\ln x}{2x^2}+O(x^{-2}).\tag{8}$$

The relative correction to the leading term falls as $3\ln x/(8x)$.

## The crossover in length

The asymptotes $W=1$ and $W=4/(3x)$ meet at $x=4/3$. At fixed $L$, this separates two scaling laws for the conductance:

$$C\simeq\frac{\pi\bar vD^2}{16}\quad(D\gg L),\qquad C\simeq\frac{\pi\bar vD^3}{12L}\quad(D\ll L).$$

To evaluate $W$ between the limits, take $f$ constant on each of $N$ rings of width $\Delta=x/N$ and minimise the left side of (7). With $\tau_k=\tau(|k|\Delta)$ and $i,j=0,\dots,N-1$, the minimum is

$$W_N=1-b^{\mathsf T}M^{-1}b,\qquad b_i=\tau_i-\tau_{i+1},\qquad M_{ij}=2\tau_{i-j}-\tau_{i-j+1}-\tau_{i-j-1}.$$

Its error $Q[q-f]$ is quadratic in $\Delta$, so the table lists the extrapolated value $W_{32}+(W_{32}-W_{16})/3$. A dash marks an expansion on the wrong side of the crossover.

| $x$ | $W$ from rings | $1-x$ | Series (6) | Bound $U$ | $4/(3x)$ |
|---|---|---|---|---|---|
| 0.0400 | 0.9615 | 0.9600 | 0.9615 | 0.9739 | – |
| 0.2 | 0.8341 | 0.8000 | 0.8333 | 0.8792 | – |
| 1.33 | 0.447 | – | – | 0.501 | 1 |
| 5 | 0.191 | – | – | 0.206 | 0.267 |

At the crossover, $W$ is less than half the value that both asymptotes give. At $x=$ 5 the long-tube asymptote is still too high by 40 %.

## Dependence on shape

At first order the shape enters through $P/A$. By the isoperimetric inequality, the circle has the smallest first-order loss for given $A$ and $L$.

For the second order, assume that a disc of radius $\rho$ can roll around the inside of the whole perimeter, and that $L\ll\rho$. Then $F_1$ and $F_2$ lie between $1/2$ and their values in a circular tube of radius $\rho$. Both $g$ and $h$ are thus $O(L)$, and $(g,h)=O(L^3)$. A chord at angle $\psi$ to the wall normal has weight $\cos\psi$ and length at least $2\rho\cos\psi$, so $\langle1/\ell\rangle$ is finite. Using $\arctan(\ell/L)\simeq\pi/2-L/\ell$ in (4) and (5) gives

$$W=1-\varepsilon+c\,\varepsilon^2+o(\varepsilon^2),\qquad c=\frac2\pi D_h\left\langle\frac1\ell\right\rangle.\tag{9}$$

Take an ellipse with semi-axes $\alpha\ge\beta$, for which $\rho=\beta^2/\alpha$. Its half-width across direction $\phi$ is $w$, with $w^2=\alpha^2\cos^2\phi+\beta^2\sin^2\phi$. The chords in that direction are $(2/\pi)(A/w)\sqrt{1-\xi^2}$, and the direction has weight $2w\,d\phi/P$ for $0<\phi<\pi$. Averaging gives

$$c=\frac{2\pi^2(\alpha^2+\beta^2)}{P^2}.$$

The standard expansions of the perimeter supply the two limits.

- **Nearly circular.** With $\zeta=(\alpha-\beta)/(\alpha+\beta)$ small, $P\simeq\pi(\alpha+\beta)(1+\zeta^2/4)$, so $c\simeq1+\zeta^2/2$.
- **Slender.** With $\kappa=\beta/\alpha$ small, $P\simeq4\alpha[1+\tfrac12\kappa^2(\ln(4/\kappa)-\tfrac12)]$, so $c\simeq(\pi^2/8)[1-\kappa^2(\ln(4/\kappa)-\tfrac32)]$.

Between a circle and a slender ellipse, the coefficient thus changes from 1 to 1.23.

## Dependence on sticking

Let each wall hit remove the molecule with probability $s$. Summing over the number of hits gives

$$W_s=\tau+(1-s)(F_1,F_2)+(1-s)^2(F_1,\mathcal KF_2)+\dots$$

For a convex section, $\tau\simeq1-2\varepsilon$ and $(F_1,F_2)\simeq\varepsilon$, while the later terms are $o(\varepsilon)$. Hence $W_s\simeq1-(1+s)\varepsilon$. For the circle, $(F_1,F_2)=x-2x^2+O(x^3)$ and $(F_1,\mathcal KF_2)=x^2+O(x^3)$, so

$$W_s=1-(1+s)x+(1+s^2)x^2+O(x^3).\tag{10}$$

Weak sticking lowers the transmission by $sx$, which overtakes the geometric second-order term at $s\approx x$. At $s=1$ the transmission is $\tau$. The first-order loss is then doubled, and the long-tube law becomes $1/(4x^2)$.

## Numbers for an aluminium effusion cell

Take a circular orifice of diameter 5 mm with a lip of length 0.2 mm. The vapour consists of Al atoms of mass 26.98 amu at 1400 K. We assume a cell pressure of 0.1 Pa, a hard-sphere diameter of 0.3 nm and a lip with $s=0$. The mean free path and the flow rates below belong to this model.

The mean free path is 0.48 m, so Kn is 97 and $p_*$ is 9.7 Pa. The cell meets the condition $p\ll p_*$.

| Quantity | Value |
|---|---|
| $\varepsilon=L/(2a)$ | 0.0400 |
| Direct transmission $\tau$ | 0.92314 |
| $W$ to first order | 0.96000 |
| $W$ from series (6) | 0.96155 |
| $W$ from rings | 0.96155 |
| Effective diameter $D\sqrt W$ | 4.90 mm |
| Mean speed $\bar v$ | 1048 m/s |
| Conductance $C$ | 0.00495 m³/s |
| Atom flow $\dot N$ | 2.56 × 10¹⁶ s⁻¹ |
| Mass flow $m\dot N$ | 1.15 × 10⁻⁹ kg/s |

**Lip length.** For a tolerance $\eta$ of 0.01, the thin-aperture value serves up to a lip of about 0.05 mm, and the first-order formula up to about 0.5 mm. Our lip lies between the two. The crossover to long-tube scaling is at 6.67 mm.

**Pressure from mass loss.** Solving (2) for $p$ with $W=1$ gives a pressure too low by 3.8 %. With the first-order $W$, it is too high by 0.16 %.

**Shape.** An elliptical orifice with the same area and lip, and an axis ratio of 2, has $\varepsilon=$ 0.0436 and $c=$ 1.05.

**Sticking.** The loss from sticking matches the second-order term at an $s$ of about 0.04. A lip that retains every atom striking it lowers the transmission from 0.962 to 0.923.